Dear colleague,

In the slug model, your sinusoidal synthetic jet supplies the same mean momentum flux as a steady jet of half its peak speed, blown from the same slot. With peak slot velocity $U$ and frequency $f$, the stroke is $U/(\pi f)$, the mean momentum flux is $\rho A U^2/4$, and the equivalent steady speed is $U/2$. I derive this twice, first with a clock at the slot and then without any integral over time, and afterwards list what each route assumes.

\section*{The model and its conventions}

A slot of area $A$ opens into the gap between two fins. The velocity $u$ is positive when gas moves from the slot into the gap, and momentum means the component along that direction. The drive is
\begin{equation}
u(t)=U\sin\omega t,\qquad \omega=2\pi f,\qquad T=\frac{1}{f}.
\label{drive}
\end{equation}
Blowing occupies $0<t<T/2$ and suction occupies $T/2<t<T$. The slug model takes $u$ to be uniform over the slot and the gas density $\rho$ to be constant.

The stroke $L$ is the length of the gas column that passes the exit plane during one blowing half-cycle. The column has volume $AL$. Thus $L$ is an ejected length, measured at the slot, and not the travel of the diaphragm behind it.

The momentum premise has two parts. During blowing, the momentum supplied to the jet is the momentum carried through the exit plane by the ejected gas; a gauge-pressure force on that plane is left out. During suction, nothing is supplied to the jet. The gas drawn in is taken to start from rest in the gap, and the reaction to its acceleration is taken up by the walls around the slot. Such gas brings no momentum to the gap before it is set in motion and leaves none behind once it has entered the slot.

The mean momentum flux $M$ is the momentum supplied in one blowing half-cycle divided by the whole period $T$. The reference is a steady jet of uniform speed $V$, with the same density and the same slot, and again without a gauge-pressure force at the exit. In a time $T$ it ejects the mass $\rho AVT$ at speed $V$, so its momentum flux is
\begin{equation}
M_{\mathrm{steady}}=\rho A V^2 .
\label{steady}
\end{equation}
The equivalent speed is the positive $V$ for which $M_{\mathrm{steady}}=M$.

\section*{First derivation: a clock at the slot}

Stand at the exit plane and add up what crosses it. In a short time $dt$ during blowing, a column of length $u\,dt$ passes. The stroke is the sum of these lengths:
\begin{equation}
L=\int_0^{T/2}U\sin\omega t\,dt
=\frac{U}{\omega}\left[1-\cos\frac{\omega T}{2}\right].
\end{equation}
Since $\omega T/2=\pi$, the bracket equals 2, and
\begin{equation}
L=\frac{2U}{\omega}=\frac{U}{\pi f}.
\label{stroke}
\end{equation}

The column that passes in $dt$ has mass $\rho A u\,dt$ and velocity $u$, so it carries the momentum $\rho A u^2\,dt$. The momentum supplied per period is therefore
\begin{equation}
P=\rho A U^2\int_0^{T/2}\sin^2\omega t\,dt .
\end{equation}
With $\sin^2\omega t=(1-\cos 2\omega t)/2$, the integral becomes
\begin{equation}
\int_0^{T/2}\sin^2\omega t\,dt
=\left[\frac{t}{2}-\frac{\sin 2\omega t}{4\omega}\right]_0^{T/2}
=\frac{T}{4},
\end{equation}
because $\sin 2\omega t$ vanishes at both limits. Division by the whole period gives
\begin{equation}
M=\frac{P}{T}=\frac{\rho A U^2}{4}.
\label{flux}
\end{equation}
One factor of one half comes from the mean of $\sin^2$ over the blowing interval, and the other from the fact that blowing fills half of the period. Equating (\ref{flux}) with (\ref{steady}) yields
\begin{equation}
\rho A V^2=\frac{\rho A U^2}{4}
\quad\Longrightarrow\quad
V=\frac{U}{2}.
\label{result}
\end{equation}

\section*{Second derivation: speed against ejected length}

Now put the clock away and label the gas by its place in the ejected column. Let $x$ be the length that has already passed the exit plane since blowing began. Then $x=0$ and $u=0$ at the start, and $dx/dt=u$.

A sinusoidal velocity of angular frequency $\omega$ obeys $d^2u/dt^2=-\omega^2u$. Replacing $u$ on the right by $dx/dt$ gives
\begin{equation}
\frac{d}{dt}\left(\frac{du}{dt}+\omega^2x\right)=0 .
\end{equation}
The bracket is constant. Call its value $\omega^2x_c$, so that
\begin{equation}
\frac{du}{dt}=-\omega^2(x-x_c).
\label{spring}
\end{equation}
The column thus moves like a mass on a spring with its centre at $x_c$. At the start $x=0$ and the gas accelerates outwards, so $x_c>0$. Multiplying (\ref{spring}) by $u=dx/dt$ gives
\begin{equation}
\frac{d}{dt}\left[u^2+\omega^2(x-x_c)^2\right]=0 .
\end{equation}
The bracket keeps one value during the stroke. It contains two squares, so $u$ is greatest where $x=x_c$. The greatest value is $U$ by definition, and therefore
\begin{equation}
u^2+\omega^2(x-x_c)^2=U^2 .
\label{ellipse}
\end{equation}

The stroke follows from the turning points. Setting $u=0$ in (\ref{ellipse}) gives $x=x_c\pm U/\omega$. The lower turning point is the start, $x=0$, so $x_c=U/\omega$. The upper one is the end of blowing, so
\begin{equation}
L=2x_c=\frac{2U}{\omega}=\frac{U}{\pi f}.
\end{equation}

In the plane of $x$ and $u$, equation (\ref{ellipse}) is an ellipse with semi-axes $L/2$ and $U$. Blowing traces its upper half. The slice of the column between $x$ and $x+dx$ has mass $\rho A\,dx$ and leaves with velocity $u(x)$. The momentum of one stroke is thus $\rho A$ times the area under the upper half of the ellipse:
\begin{equation}
P=\rho A\int_0^L u(x)\,dx
=\rho A\cdot\frac12\,\pi\,\frac{L}{2}\,U
=\frac{\pi}{4}\,\rho A L U .
\label{impulse}
\end{equation}
The area needs no new integral: an ellipse is a circle stretched along its axes, and its area is $\pi$ times the product of the semi-axes.

There are $f$ strokes per unit time, so
\begin{equation}
M=fP=\frac{\pi}{4}\,\rho A f L U
=\frac{\pi}{4}\,\rho A f\,\frac{U}{\pi f}\,U
=\frac{\rho A U^2}{4}.
\label{fluxtwo}
\end{equation}
A steady jet with this momentum flux satisfies $V^2=U^2/4$, hence $V=U/2$.

This route also shows how the momentum is made up. The mean ejected mass flow is $\rho A f L=\rho A U/\pi$, and by (\ref{impulse}) the mean velocity per unit ejected mass is $\pi U/4$. Their product is $\rho A U^2/4$. The equivalent steady jet has mass flow $\rho A U/2$ and velocity $U/2$. Because $1/\pi<1/2<\pi/4$, the synthetic jet ejects less mass than its steady equivalent and ejects it at a higher mass-averaged velocity.

\section*{What each route assumes}

Both routes share these premises:
\begin{itemize}
\item the velocity is uniform over the slot, and the density is constant;
\item the momentum supplied is that of the ejected gas, without a pressure force at the exit;
\item suction supplies nothing to the jet;
\item the steady jet uses the same gas and the same slot.
\end{itemize}

The first route assumes in addition that $u$ is known as a function of time throughout blowing. It finds the stroke and the momentum from separate integrals, so $M$ is calculated without using the result for $L$. Its momentum sum survives a change of waveform: for any periodic drive under the shared premises,
\begin{equation}
V^2=f\int_{\mathrm{blowing}}u^2\,dt .
\label{general}
\end{equation}
The sine with its half-period of blowing then gives the factor $1/4$.

The second route assumes that the speed is known as a function of ejected length, and that $f$ equal strokes leave per unit time. The sine enters through the spring law (\ref{spring}), which makes the curve an ellipse. The stroke is used on the way to $M$, so an error in $L$ would pass into the flux. The two routes therefore check each other's algebra. They do not check the shared premises, which enter both.

The premise on suction fixes the numerical factor. If you average $u^2$ over the whole period, you get $U^2/2$, since $u^2$ is positive in both halves. That average would count the suction half as a second supply of momentum and would give $V=U/\sqrt2$, too large by a factor $\sqrt2$ under the premises stated here.

\section*{Numbers for a slot between fins}

Take your frequency of 200~Hz and a model slot with an assumed peak velocity of 10~m/s, an assumed width of 1~mm and an assumed length of 20~mm. The model gas has an assumed density of 1.2~kg/m$^3$. Then:
\begin{itemize}
\item the stroke is 15.9~mm, or 15.9 slot widths;
\item the ejected volume per stroke is 318~mm$^3$;
\item the mean momentum flux is 0.600~mN;
\item the equivalent steady speed is 5~m/s.
\end{itemize}
If the frequency is changed at fixed $U$, the stroke varies as $1/f$ while $M$ and $V$ stay the same. If it is changed at fixed stroke, then $U=\pi fL$ and
\begin{equation}
V=\frac{\pi}{2}\,fL ,
\label{fromstroke}
\end{equation}
so $V$ rises in proportion to $f$ and $M$ in proportion to $f^2$.

\section*{Reading $V$ from a velocity record}

Suppose that your record at the slot gives the speed $|u|$ without its sign. The gas passes a length $L$ outwards and a length $L$ inwards in each period, so the mean speed is $2fL=2U/\pi$. The root-mean-square value over the whole period is $U/\sqrt2$. The same equivalent speed can thus be written in three ways:
\begin{equation}
V=\frac{U}{2}=\frac{u_{\mathrm{rms}}}{\sqrt2}=\frac{\pi}{4}\,\langle|u|\rangle .
\end{equation}
A made-up mean speed of 7~m/s gives $V=$ 5.50~m/s. The ratio $u_{\mathrm{rms}}/\langle|u|\rangle$ of a sine is $\pi/(2\sqrt2)=$ 1.111. A record with another ratio does not come from the drive (\ref{drive}), and you should then evaluate (\ref{general}) over the blowing interval.

If you know the stroke but not the waveform, you can still bound $V$ from below. Let blowing last $T/2$, with mean velocity $\bar u=2fL$ during that interval. A square is not negative, so
\begin{equation}
0\le f\int_0^{T/2}(u-\bar u)^2\,dt
=V^2-2\bar u fL+\frac{\bar u^2}{2}
=V^2-2f^2L^2 .
\end{equation}
Hence $V\ge\sqrt2\,fL$, with equality for a constant blowing velocity. For a given stroke of 12~mm at 200~Hz, the bound is 3.39~m/s, and the sine gives 3.77~m/s by (\ref{fromstroke}).

\section*{Which steady jet to compare with}

The speed $U/2$ matches momentum. A match of another quantity leads to another steady jet. Equal ejected volume flow requires $V_Q=fL=U/\pi$. For kinetic energy, the ejected gas carries the mean power
\begin{equation}
K=f\int_0^{T/2}\frac{\rho A u^3}{2}\,dt
=\frac{\rho A U^3}{4\pi}\int_0^{\pi}\sin^3\theta\,d\theta
=\frac{\rho A U^3}{3\pi},
\end{equation}
where $\theta=\omega t$ and the last integral equals $4/3$. A steady jet carries $\rho A V_K^3/2$, so equal power requires $V_K^3=2U^3/(3\pi)$. For the model slot the three choices are:

\begin{center}
\begin{tabular}{lll}
Matched quantity & Steady speed & Value (m/s)\\
\hline
Ejected volume flow & $U/\pi$ & 3.18\\
Momentum flux & $U/2$ & 5\\
Kinetic power & $[2/(3\pi)]^{1/3}U$ & 5.96
\end{tabular}
\end{center}

If you set a steady comparison jet to $U/2$, it therefore delivers $\pi/2$ times the ejected volume flow of the synthetic jet and $3\pi/16$ times its kinetic power. In your comparison between the fins, momentum flux at the slot is then the quantity held equal, while volume flow and kinetic power differ by these two factors.